# Why film resistivity against thickness cannot separate surfaces from grain boundaries: a numerical check

```python
# Result under test: for a metal film whose grain size scales with thickness,
# with the grain walls spread into a uniform scattering rate,
#   rho/rho0 = 1 + S*u + B*u^2 + ...,  u = mean free path / thickness,
#   S = (3/8)(1-p) + (3/2) G/c,  B = S^2 - 3 (G/c)^2 - (4/pi)(1-p) G/c,
# so the limiting inverse-thickness slope fixes only S, not p and R separately.
# p: surface specularity; R: Mayadas-Shatzkes reflection parameter;
# G = R/(1-R); c = grain size / thickness; alpha = G * mean free path / grain size.
# Lengths are in nm and resistivities in uOhm cm unless stated otherwise.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import expm
from scipy.optimize import least_squares

# Quadrature over one octant of the Fermi sphere, polar axis along the current
nodes, weights = np.polynomial.legendre.leggauss(100)
angle = (nodes + 1) * np.pi / 4
angle_weight = weights * np.pi / 4
theta, phi = np.meshgrid(angle, angle, indexing="ij")
NX = np.cos(theta)
NZ = np.sin(theta) * np.cos(phi)
SOLID = np.outer(angle_weight * np.sin(angle), angle_weight) * 6 / np.pi


def slab_average(path_over_h, p):
    decay = np.exp(-1 / path_over_h)
    return 1 - (1 - p) * path_over_h * (1 - decay) / (1 - p * decay)


def sigma_ratio(u, p, alpha):
    H = 1 + alpha / NX
    return np.sum(SOLID * NX**2 / H * slab_average(u * NZ / H, p))


def slope_S(p, g):
    return 3 * (1 - p) / 8 + 1.5 * g


def curvature_B(p, g):
    return slope_S(p, g)**2 - 3 * g**2 - 4 / np.pi * (1 - p) * g


def grain_only(alpha):
    return 1 - 1.5*alpha + 3*alpha**2 - 3*alpha**3*np.log(1 + 1/alpha)


# --- Kinetic equation in the film, marched numerically, against the slab average
path, p_test, steps = 0.7, 0.4, 2000
dz = 1 / steps
start = 0.0
for _ in range(60):
    profile = [start]
    for _ in range(steps):
        old = profile[-1]
        profile.append((old * (1 - dz/(2*path)) + dz/path) / (1 + dz/(2*path)))
    start = p_test * profile[-1]
profile = np.array(profile)
marched = dz * (profile.sum() - 0.5 * (profile[0] + profile[-1]))
assert abs(marched - slab_average(path, p_test)) < 1e-6

# --- Angular integral against the two single-mechanism limits
for u in (0.1, 0.8, 3.0):
    for p in (0.0, 0.5):
        integral = quad(lambda t: (t**-3 - t**-5) * (1 - np.exp(-t/u))
                        / (1 - p*np.exp(-t/u)), 1, np.inf, epsabs=1e-11)[0]
        assert abs(sigma_ratio(u, p, 0.0) - (1 - 1.5*u*(1-p)*integral)) < 1e-6
for alpha in (0.01, 0.25, 1.0):
    assert abs(sigma_ratio(0.5, 1.0, alpha) - grain_only(alpha)) < 1e-6

# --- First and second coefficients extracted from the full integral
u = 1e-3
for p, g in ((0.2, 0.25), (1.0, 0.45), (0.0, 0.2), (0.0, 0.0), (0.5, 0.1)):
    excess = 1 / sigma_ratio(u, p, g * u) - 1
    assert abs(excess / u - slope_S(p, g)) < 5e-4
    assert abs((excess - slope_S(p, g)*u) / u**2 - curvature_B(p, g)) < 5e-3

# --- With grain size independent of thickness the slope belongs to the surfaces
fixed_alpha = 0.002
fixed_slope = (1/sigma_ratio(u, 0.2, fixed_alpha) - 1/grain_only(fixed_alpha)) / u
assert abs(fixed_slope - 0.375 * 0.8) < 3e-3

# --- Delta wall: solve the matching conditions; R/T must fall as 1/k^2
strength = 0.5


def wall_R_over_T(k):
    matrix = np.array([[1, -1], [1j*k, 1j*k - 2*strength]], complex)
    r, t = np.linalg.solve(matrix, np.array([-1, 1j*k], complex))
    assert abs(abs(r)**2 + abs(t)**2 - 1) < 1e-12
    return abs(r)**2 / abs(t)**2


for k in (0.3, 0.6):
    assert abs(wall_R_over_T(k) * k**2 - wall_R_over_T(1.0)) < 1e-12

# --- Walls in series (multiple reflections summed) against a uniform flip rate
wall_R, count = 0.2, 12
total_T = 1 - wall_R
for _ in range(count - 1):
    total_T = total_T*(1-wall_R) / (1 - (1-total_T)*wall_R)
flip_per_spacing = wall_R / (1 - wall_R)
transfer = expm(count * flip_per_spacing * np.array([[-1., 1.], [-1., 1.]]))
uniform_R = -transfer[1, 0] / transfer[1, 1]
assert abs((1 - total_T) - uniform_R) < 1e-9

# --- Copper-like example: rough typical inputs
lattice = 0.361
density = 4 / (lattice * 1e-9)**3
k_fermi = (3 * np.pi**2 * density)**(1/3)
product_SI = 3 * np.pi**2 * const.hbar / (const.e**2 * k_fermi**2)
tau_trial = 1e-14
drude_rho = const.m_e / (density * const.e**2 * tau_trial)
free_path = const.hbar * k_fermi / const.m_e * tau_trial
assert abs(drude_rho * free_path / product_SI - 1) < 1e-10
PRODUCT = product_SI * 1e17          # uOhm cm nm
RHO0, P, R, C = 1.70, 0.2, 0.2, 1.0
G = R / (1 - R)
LAM = PRODUCT / RHO0
H_MAIN = np.array([50., 70., 100., 140., 200., 300.])
H_THIN = np.array([10., 14., 20., 30., 50., 100.])


def film_rho(h, p, G_value, rho0, c=C, inverse_limit=0.0):
    lam = PRODUCT / rho0             # rho0*lambda stays fixed when defects change
    return np.array([rho0 / sigma_ratio(lam/x, p, G_value*lam*(1/(c*x)
                     + inverse_limit)) for x in np.atleast_1d(h)])


def refit(h, data, assumed_p):
    fit = least_squares(lambda q: np.log(film_rho(h, assumed_p, q[0], q[1])/data),
                        [0.3, 1.7], bounds=([0, 0.8], [5, 4]), x_scale=[0.1, 0.1],
                        xtol=1e-10, ftol=1e-12, gtol=1e-12)
    return fit.x[0], fit.x[1], 100 * np.max(np.abs(np.expm1(fit.fun)))


def uncertainty(series, rho0_free=True, noise=0.01):
    base = np.array([P, G, RHO0])
    columns = []
    for j in range(3 if rho0_free else 2):
        step = np.zeros(3)
        step[j] = 1e-3
        columns.append(np.concatenate([
            np.log(film_rho(h, *(base+step), c=c)
                   / film_rho(h, *(base-step), c=c)) / 2e-3 for h, c in series]))
    J = np.array(columns).T
    cov = noise**2 * np.linalg.inv(J.T @ J)
    return np.sqrt(cov[0, 0]), cov[0, 1] / np.sqrt(cov[0, 0]*cov[1, 1])


S = slope_S(P, G / C)
print(f"electron density: {density:.3e} m^-3")
print(f"Fermi wave number: {k_fermi*1e-9:.2f} nm^-1")
print(f"rho0*lambda: {PRODUCT:.1f} uOhm cm nm = {product_SI:.2e} Ohm m^2")
print(f"rho0: {RHO0:.2f} uOhm cm; mean free path: {LAM:.1f} nm")
print(f"chosen p: {P:.2f}; R: {R:.2f}; G: {G:.3f}; c: {C:.1f}")
print(f"delta-wall reflectivity at normal incidence for this G (uniform-rate model): {(G/2)/(1+G/2):.3f}")
print(f"S surface part: {0.375*(1-P):.3f}; grain part: {1.5*G/C:.3f}; sum: {S:.3f}")
print(f"slope rho0*lambda*S: {PRODUCT*S:.1f} uOhm cm nm")
print(f"smallest G/c allowed by S: {max(0, (S-0.375)/1.5):.3f}")

print("equal-S pairs: p, R, B, then rho at 50, 100, 300 nm (uOhm cm)")
for p in (0.0, P, 1.0):
    g = (S - 0.375*(1-p)) / 1.5
    values = film_rho([50, 100, 300], p, g*C, RHO0)
    print(f"  {p:.1f} {g*C/(1+g*C):.3f} {curvature_B(p, g):+.3f} "
          + " ".join(f"{v:.3f}" for v in values))
line = RHO0 + PRODUCT * S / np.array([50, 100, 300])
print("leading-order line, same thicknesses: " + " ".join(f"{v:.3f}" for v in line))

data = film_rho(H_MAIN, P, G, RHO0)
print("main series h (nm): " + " ".join(f"{x:.0f}" for x in H_MAIN))
print("synthetic rho (uOhm cm): " + " ".join(f"{x:.3f}" for x in data))
print("refits: assumed p, fitted R, fitted rho0 (uOhm cm), worst misfit (%)")
for p in (0.0, 0.5, 1.0):
    G_fit, rho_fit, misfit = refit(H_MAIN, data, p)
    assert misfit < 2.0              # less than a 2% thickness error would cause
    print(f"  {p:.1f} {G_fit/(1+G_fit):.3f} {rho_fit:.3f} {misfit:.2f}")
thin_data = film_rho(H_THIN, P, G, RHO0)
G_fit, rho_fit, misfit = refit(H_THIN, thin_data, 1.0)
print("thin series h (nm): " + " ".join(f"{x:.0f}" for x in H_THIN))
print(f"thin series, p=1 imposed: R {G_fit/(1+G_fit):.3f}, "
      f"rho0 {rho_fit:.3f} uOhm cm, misfit {misfit:.2f} %")

single, correlation = uncertainty([(H_MAIN, 1.0)])
known, _ = uncertainty([(H_MAIN, 1.0)], rho0_free=False)
thin, _ = uncertainty([(H_THIN, 1.0)])
twice, _ = uncertainty([(H_MAIN, 1.0), (H_MAIN, 1.0)])
joint, _ = uncertainty([(H_MAIN, 1.0), (H_MAIN, 3.0)])
assert single > 0.5 and joint < twice / 2
print("linearized standard error of p for 1% random error in each rho (c and the product of bulk resistivity and mean free path known):")
print(f"  main series, rho0 free: {single:.2f} (p-G correlation {correlation:+.4f})")
print(f"  main series, rho0 known: {known:.2f}")
print(f"  thin series, rho0 free: {thin:.2f}")
print(f"  main series measured twice: {twice:.2f}")
print(f"  two series, c = 1 and c = 3: {joint:.2f}")

# --- Sizes of neglected effects for the same films
dead = 1.0
far = 4e4
apparent = film_rho(far-dead, P, G, RHO0)[0] * far/(far-dead) / RHO0
assert abs((apparent-1)*far/LAM - (S + dead/LAM)) < 2e-3
print(f"dead layer {dead:.1f} nm: adds {dead/LAM:.3f} to S, "
      f"mimics a drop of p by {8*dead/(3*LAM):.3f}")

grain_limit = 1000.0
intercept = film_rho(1e7, P, G, RHO0, inverse_limit=1/grain_limit)[0] / RHO0 - 1
assert abs(intercept - 1.5*G*LAM/grain_limit) < 2e-4
print(f"grain growth limit {grain_limit:.0f} nm: intercept up {100*intercept:.2f} %")

debye = 343.0


def phonon_rho(T):
    return (T/debye)**5 * quad(lambda x: x**5/(np.expm1(x)*(-np.expm1(-x))),
                               0, debye/T)[0]


drift = 100 * (phonon_rho(301) - phonon_rho(299)) / (2*phonon_rho(300))
print(f"temperature drift of rho0 at 300 K (Debye {debye:.0f} K): {drift:.2f} %/K")

rough = 1.0
sample = np.array([50-np.sqrt(3)*rough, 50, 50+np.sqrt(3)*rough])
sheet = film_rho(sample, P, G, RHO0) / sample
rough_effect = 100 * (np.dot([1/6, 2/3, 1/6], sheet)/sheet[1] - 1)
print(f"roughness {rough:.1f} nm rms along the current at 50 nm: resistance up {rough_effect:.3f} %")
print(f"occupied subbands at 50 nm: {int(k_fermi*50e-9/np.pi)}; "
      f"at 10 nm: {int(k_fermi*10e-9/np.pi)}")
print("every check passed")
```

Running it gives:

```
electron density: 8.502e+28 m^-3
Fermi wave number: 13.60 nm^-1
rho0*lambda: 65.7 uOhm cm nm = 6.57e-16 Ohm m^2
rho0: 1.70 uOhm cm; mean free path: 38.7 nm
chosen p: 0.20; R: 0.20; G: 0.250; c: 1.0
delta-wall reflectivity at normal incidence for this G (uniform-rate model): 0.111
S surface part: 0.300; grain part: 0.375; sum: 0.675
slope rho0*lambda*S: 44.4 uOhm cm nm
smallest G/c allowed by S: 0.200
equal-S pairs: p, R, B, then rho at 50, 100, 300 nm (uOhm cm)
  0.0 0.167 +0.081 2.653 2.166 1.850
  0.2 0.200 +0.013 2.609 2.151 1.849
  1.0 0.310 -0.152 2.537 2.126 1.845
leading-order line, same thicknesses: 2.587 2.144 1.848
main series h (nm): 50 70 100 140 200 300
synthetic rho (uOhm cm): 2.609 2.348 2.151 2.021 1.924 1.849
refits: assumed p, fitted R, fitted rho0 (uOhm cm), worst misfit (%)
  0.0 0.146 1.710 0.12
  0.5 0.261 1.691 0.10
  1.0 0.331 1.686 0.16
thin series h (nm): 10 14 20 30 50 100
thin series, p=1 imposed: R 0.333, rho0 1.682 uOhm cm, misfit 0.22 %
linearized standard error of p for 1% random error in each rho (c and the product of bulk resistivity and mean free path known):
  main series, rho0 free: 1.18 (p-G correlation +0.9991)
  main series, rho0 known: 0.40
  thin series, rho0 free: 0.94
  main series measured twice: 0.84
  two series, c = 1 and c = 3: 0.04
dead layer 1.0 nm: adds 0.026 to S, mimics a drop of p by 0.069
grain growth limit 1000 nm: intercept up 1.44 %
temperature drift of rho0 at 300 K (Debye 343 K): 0.38 %/K
roughness 1.0 nm rms along the current at 50 nm: resistance up 0.068 %
occupied subbands at 50 nm: 216; at 10 nm: 43
every check passed
```
